# Photon count for a 20 percent underdose margin at seven sigma: a program that tests the result

```python
# Result under test: if a feature's effective absorbed photon count is Gaussian
# with variance equal to its mean, a fractional underdose delta lies k standard
# deviations below the mean when the mean is N_eff = (k/delta)**2.
# For delta = 0.20 and k = 7 this gives 1225, about 1200.
# N_eff = mean(S)**2 / var(S), where S is the sum of the random chemical yields g
# of all absorbed photons; for Poisson absorption of mean N this equals
# N * <g>**2 / <g**2>.  Lengths are in angstrom and energies in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfc, gammaln
from scipy.stats import binom, poisson

delta, k_sigma = 0.20, 7.0


def required_count(k, d):
    return (k / d) ** 2


def poisson_pmf(counts, mean):
    return np.exp(counts * np.log(mean) - mean - gammaln(counts + 1.0))


def poisson_lower_tail(limit, mean):
    return poisson_pmf(np.arange(limit + 1), mean).sum()


def gaussian_lower_tail(mean, limit):
    sd = np.sqrt(mean)

    def density(x):
        return np.exp(-(x - mean) ** 2 / (2 * mean)) / np.sqrt(2 * np.pi * mean)

    return quad(density, limit - 8 * sd, limit,
                epsabs=0, epsrel=1e-10, limit=200)[0]


def compound_effective_count(mean_photons, yield_pmf, n_max=60):
    # Build the distribution of S by repeated convolution of the yield law.
    total = np.zeros(n_max * (len(yield_pmf) - 1) + 1)
    power = np.array([1.0])
    for n in range(n_max + 1):
        total[:len(power)] += poisson.pmf(n, mean_photons) * power
        if n < n_max:
            power = np.convolve(power, yield_pmf)
    s = np.arange(len(total))
    mean = (s * total).sum()
    variance = ((s - mean) ** 2 * total).sum()
    return mean ** 2 / variance


# Independent absorption of a Poisson stream leaves a Poisson stream.
test_fraction, test_incident = 0.3, 20.0
incident = np.arange(151)
absorbed = np.arange(41)
thinned = np.array([(poisson.pmf(incident, test_incident)
                     * binom.pmf(a, incident, test_fraction)).sum()
                    for a in absorbed])
assert np.allclose(thinned, poisson.pmf(absorbed, test_fraction * test_incident),
                   rtol=1e-8, atol=1e-14)

# Effective count from the full distribution of S, for two yield laws.
mean_yield = 4.0
irregular_yield = np.array([0.10, 0.20, 0.30, 0.25, 0.15])
g = np.arange(len(irregular_yield))
moment_ratio = (g * irregular_yield).sum() ** 2 / (g ** 2 * irregular_yield).sum()
assert np.isclose(compound_effective_count(6.0, irregular_yield),
                  6.0 * moment_ratio, rtol=1e-8)
poisson_yield = poisson.pmf(np.arange(41), mean_yield)
assert np.isclose(compound_effective_count(6.0, poisson_yield),
                  6.0 / (1 + 1 / mean_yield), rtol=1e-8)

# Required count, recovered from the integrated Gaussian tail by root finding.
n_eff = required_count(k_sigma, delta)
q_gauss = 0.5 * erfc(k_sigma / np.sqrt(2))
n_root = brentq(lambda n: np.log(gaussian_lower_tail(n, (1 - delta) * n) / q_gauss),
                500, 3000)
assert np.isclose(n_root, n_eff, rtol=1e-6)
assert abs(n_eff - 1200) / 1200 < 0.03

# Poisson tails at the same mean, summed term by term.
low_limit = int(round((1 - delta) * n_eff))
high_limit = int(round((1 + delta) * n_eff))
q_low = poisson_lower_tail(low_limit, n_eff)
q_high = poisson_pmf(np.arange(high_limit, high_limit + 2000), n_eff).sum()
rate = (1 - delta) * np.log(1 - delta) + delta
q_asymptotic = (np.exp(-n_eff * rate)
                / (delta * np.sqrt(2 * np.pi * (1 - delta) * n_eff)))
# The leading asymptotic form omits corrections of relative order 1/(N delta**2).
assert abs(q_asymptotic / q_low - 1) < 0.04
assert q_low < q_gauss < q_high

# Multiples of five keep the 20 percent limit on an integer count.
candidates = np.arange(900, 1301, 5)
tails = np.array([poisson_lower_tail(4 * int(n) // 5, float(n)) for n in candidates])
assert np.all(np.diff(tails) < 0)
n_poisson = int(candidates[np.argmax(tails <= q_gauss)])
assert tails[0] > q_gauss > tails[-1]
assert abs(n_poisson / n_eff - 1) < 0.10

# Worked example with round model parameters.  Yields are independent and the
# supply of acid generator is unlimited.  The mean acid count comes to 0.38 per nm^3,
# while a film with 20 percent by weight of a typical generator holds only about
# 0.26 generator molecules per nm^3, so the acid counts and doses, also at half
# the side, illustrate the model and do not describe such a film.
wavelength, side, thickness, absorption = 135.0, 200.0, 400.0, 5.0e-4
n_features = 1.0e10
bohr = const.physical_constants["Bohr radius"][0] / const.angstrom
hartree = const.physical_constants["Hartree energy in eV"][0]
c_atomic = const.physical_constants["inverse fine-structure constant"][0]
photon_energy = 2 * np.pi * c_atomic / (wavelength / bohr) * hartree
energy_si = const.h * const.c / (wavelength * const.angstrom) / const.e
assert np.isclose(photon_energy, energy_si, rtol=1e-8)

fraction = 1 - np.exp(-absorption * thickness)
noise_factor = 1 + 1 / mean_yield
n_absorbed = n_eff * noise_factor
n_incident = n_absorbed / fraction
dose = n_absorbed * photon_energy / (side ** 2 * fraction)
dose_half_side = n_absorbed * photon_energy / ((side / 2) ** 2 * fraction)
to_mj_cm2 = const.e / const.angstrom ** 2 * 1e3 / 1e4

# Integrate the absorbed energy through the depth and count photons again.
absorbed_energy = quad(lambda z: absorption * dose * np.exp(-absorption * z),
                       0, thickness)[0] * side ** 2
assert np.isclose(absorbed_energy / energy_si, n_absorbed, rtol=1e-7)

# Exact lower tail of the acid count, summed over the absorbed photon number.
mean_acids = n_absorbed * mean_yield
acid_limit = int(round((1 - delta) * mean_acids))
photons = np.arange(800, 2301)
q_acid = (poisson_pmf(photons, n_absorbed)
          * poisson.cdf(acid_limit, photons * mean_yield)).sum()
assert 0 < q_acid < q_gauss

print(f"Tolerated underdose: {100 * delta:.0f} percent")
print(f"Standard deviations to the limit: {k_sigma:.0f}")
print(f"Required effective count, formula: {n_eff:.0f} photons")
print(f"Required effective count, root of tail: {n_root:.3f} photons")
print(f"Standard deviation of that count: {np.sqrt(n_eff):.1f} photons")
print(f"Relative standard deviation: {100 / np.sqrt(n_eff):.3f} percent")
print(f"Failure limit: {low_limit} photons")
print(f"Required count at 10 percent, 7 sigma: {required_count(7, 0.1):.0f} photons")
print(f"Required count at 20 percent, 6 sigma: {required_count(6, 0.2):.0f} photons")
print(f"Gaussian one-sided tail: {q_gauss:.3e}")
print(f"Poisson lower tail, same mean: {q_low:.3e}")
print(f"Poisson lower tail, asymptotic: {q_asymptotic:.3e}")
print(f"Poisson upper tail, same mean: {q_high:.3e}")
print(f"Gaussian tail / Poisson lower tail: {q_gauss / q_low:.2f}")
print(f"Poisson upper tail / Gaussian tail: {q_high / q_gauss:.2f}")
print(f"Gaussian exponent N delta^2/2: {n_eff * delta ** 2 / 2:.3f}")
print(f"Poisson lower-tail exponent: {n_eff * rate:.3f}")
print(f"Poisson count for the Gaussian tail value: {n_poisson} photons")
print(f"Number of features: {n_features:.1e}")
print(f"Expected failures, Gaussian: {n_features * q_gauss:.4f}")
print(f"Expected failures, Poisson photons: {n_features * q_low:.5f}")
print(f"Wavelength: {wavelength:.0f} angstrom")
print(f"Photon energy: {photon_energy:.2f} eV")
print(f"Feature side: {side:.0f} angstrom")
print(f"Film thickness: {thickness:.0f} angstrom")
print(f"Absorption coefficient: {absorption:.4f} per angstrom")
print(f"Absorbed fraction: {fraction:.4f}")
print(f"Mean acid yield: {mean_yield:.0f} acids per absorbed photon")
print(f"Yield noise factor <g^2>/<g>^2: {noise_factor:.2f}")
print(f"Actual absorbed photons required: {n_absorbed:.2f}")
print(f"Incident photons required: {n_incident:.0f}")
print(f"Mean acid count: {mean_acids:.0f} acids")
print(f"Acid failure limit: {acid_limit} acids")
print(f"Exact lower tail of acid count: {q_acid:.3e}")
print(f"Required incident dose: {dose:.2f} eV/angstrom^2")
print(f"Required incident dose, converted: {dose * to_mj_cm2:.1f} mJ/cm^2")
print(f"Dose at half the side: {dose_half_side:.2f} eV/angstrom^2")
print("no test failed")
```

It prints:

```
Tolerated underdose: 20 percent
Standard deviations to the limit: 7
Required effective count, formula: 1225 photons
Required effective count, root of tail: 1225.000 photons
Standard deviation of that count: 35.0 photons
Relative standard deviation: 2.857 percent
Failure limit: 980 photons
Required count at 10 percent, 7 sigma: 4900 photons
Required count at 20 percent, 6 sigma: 900 photons
Gaussian one-sided tail: 1.280e-12
Poisson lower tail, same mean: 2.329e-13
Poisson lower tail, asymptotic: 2.366e-13
Poisson upper tail, same mean: 6.204e-12
Gaussian tail / Poisson lower tail: 5.50
Poisson upper tail / Gaussian tail: 4.85
Gaussian exponent N delta^2/2: 24.500
Poisson lower-tail exponent: 26.319
Poisson count for the Gaussian tail value: 1150 photons
Number of features: 1.0e+10
Expected failures, Gaussian: 0.0128
Expected failures, Poisson photons: 0.00233
Wavelength: 135 angstrom
Photon energy: 91.84 eV
Feature side: 200 angstrom
Film thickness: 400 angstrom
Absorption coefficient: 0.0005 per angstrom
Absorbed fraction: 0.1813
Mean acid yield: 4 acids per absorbed photon
Yield noise factor <g^2>/<g>^2: 1.25
Actual absorbed photons required: 1531.25
Incident photons required: 8447
Mean acid count: 6125 acids
Acid failure limit: 4900 acids
Exact lower tail of acid count: 1.561e-13
Required incident dose: 19.40 eV/angstrom^2
Required incident dose, converted: 31.1 mJ/cm^2
Dose at half the side: 77.58 eV/angstrom^2
no test failed
```
